\section*{Transport limits on a measured rate: working notes}

I want to know when a rate measured on small porous crystals is the rate at the conditions of the surrounding gas. I compute the deviation caused by gradients inside the crystal and across the gas film, and express it through the observed rate, so that no rate constant is needed.

\subsection*{Premises and conventions}

I take one uniform sphere of radius $R_p$ at steady state, surrounded by gas of concentration $C_b$ and temperature $T_b$. The reactant is consumed irreversibly, per unit volume of crystal, at the rate
\begin{equation}
r(C,T)=k_0\,e^{-E/(RT)}\,C^n ,\qquad n>0,\quad E>0 .
\label{rate}
\end{equation}
Here $R$ is the gas constant. Inside the crystal, $C$ denotes the gas concentration that would be in equilibrium with the local pore content. With this convention $C$ is continuous at the crystal surface, and the effective diffusivity $D_e$ is defined by the flux $-D_e\,dC/d\rho$, where $\rho$ is the distance from the centre. I take $D_e$, the thermal conductivity $\lambda$ and the reaction enthalpy $\Delta H$ (per mole of reactant, positive if endothermic) as constants. The balances are
\begin{equation}
\frac{D_e}{\rho^2}\frac{d}{d\rho}\!\left(\rho^2\frac{dC}{d\rho}\right)=r,\qquad
\frac{\lambda}{\rho^2}\frac{d}{d\rho}\!\left(\rho^2\frac{dT}{d\rho}\right)=\Delta H\,r .
\label{balances}
\end{equation}
Both gradients vanish at the centre. At the surface, where $C=C_s$ and $T=T_s$, the film coefficients $k_m$ and $h$ give
\begin{equation}
D_e\frac{dC}{d\rho}\Big|_{R_p}=k_m(C_b-C_s),\qquad
\lambda\frac{dT}{d\rho}\Big|_{R_p}=h(T_b-T_s).
\label{film}
\end{equation}
The observed rate is the volume average
\begin{equation}
r_{\rm obs}=\frac{3}{R_p^3}\int_0^{R_p} r\,\rho^2\,d\rho .
\label{robs}
\end{equation}
I use two effectiveness factors: $\eta=r_{\rm obs}/r(C_s,T_s)$ for the interior, and $\eta_b=r_{\rm obs}/r(C_b,T_b)$ for the interior and film together.

\subsection*{Reducing the interior to one equation}

I multiply the first balance in \eqref{balances} by $\Delta H$ and subtract it from the second. The combination $\lambda T-\Delta H D_e C$ then has zero Laplacian. Its radial derivative times $\rho^2$ is constant, and that constant is zero because the gradients vanish at the centre. The combination is therefore uniform. With $x=\rho/R_p$ and $C=C_s(1-u)$ this means
\begin{equation}
T=T_s(1+\beta u),\qquad \beta=-\frac{\Delta H\,D_e C_s}{\lambda T_s}.
\label{prater}
\end{equation}
I also define
\begin{equation}
\gamma=\frac{E}{RT_s},\qquad \phi^2=\frac{R_p^2\,r(C_s,T_s)}{D_eC_s}.
\end{equation}
Inserting \eqref{prater} into \eqref{rate} gives the local rate relative to its surface value, and the first balance becomes an equation for $u$ alone:
\begin{equation}
\frac{1}{x^2}\frac{d}{dx}\!\left(x^2\frac{du}{dx}\right)=-\phi^2 f(u),\qquad
f(u)=(1-u)^n\exp\!\left(\frac{\gamma\beta u}{1+\beta u}\right),
\label{ueq}
\end{equation}
with $u(1)=0$ and $u'(0)=0$.

\subsection*{Perturbation for a slow reaction}

I let $\phi\to0$ at fixed $n$, $\beta$ and $\gamma$, on the solution branch that joins $u=0$. I write $u=\phi^2u_1+O(\phi^4)$. Since $f(0)=1$, the leading order of \eqref{ueq} has the right-hand side $-1$. Two integrations with the boundary conditions give
\begin{equation}
u_1=\frac{1-x^2}{6}.
\end{equation}
Differentiating $f$ at $u=0$ gives $f'(0)=\gamma\beta-n$. The effectiveness factor is the average of $f$, so
\begin{equation}
\eta=3\int_0^1 f(u)\,x^2dx
=1+(\gamma\beta-n)\,\phi^2\cdot3\int_0^1\frac{1-x^2}{6}\,x^2dx+O(\phi^4).
\end{equation}
The last integral, with its factor 3, is $\frac12\left(\frac13-\frac15\right)=\frac1{15}$. Hence
\begin{equation}
\eta=1-\frac{(n-\gamma\beta)\,\phi^2}{15}+O(\phi^4).
\label{etaphi}
\end{equation}

\subsection*{Replacing the rate constant by the observed rate}

The parameter $\phi^2$ contains the unknown rate constant. I define the Weisz group with the full radius $R_p$ as its length, and insert $r_{\rm obs}=\eta\,r(C_s,T_s)$:
\begin{equation}
\Phi=\frac{r_{\rm obs}R_p^2}{D_eC_s}=\eta\,\phi^2 .
\label{weisz}
\end{equation}
Because $\eta=1+O(\phi^2)$, replacing $\phi^2$ by $\Phi$ in \eqref{etaphi} changes terms of second order. The definitions of $\beta$ and $\gamma$ give
\begin{equation}
|\gamma\beta|\,\Phi=\frac{|\Delta H|\,r_{\rm obs}R_p^2E}{\lambda RT_s^2}\equiv\mathcal A .
\end{equation}
With $s=+1$ for an exothermic and $s=-1$ for an endothermic reaction,
\begin{equation}
\eta=1-\frac{n\Phi}{15}+\frac{s\,\mathcal A}{15}+O(\Phi^2).
\label{inner}
\end{equation}

\subsection*{The gas film}

Integrating \eqref{balances} over the sphere and using \eqref{film} and \eqref{robs}, I find
\begin{equation}
C_b-C_s=\frac{r_{\rm obs}R_p}{3k_m},\qquad
T_b-T_s=\frac{\Delta H\,r_{\rm obs}R_p}{3h}.
\label{jumps}
\end{equation}
The factor 3 is the ratio of surface to volume, $3/R_p$, at work. Expanding \eqref{rate} about the bulk state to first order in these differences gives
\begin{equation}
\frac{r(C_s,T_s)}{r(C_b,T_b)}
=1-\frac{n(C_b-C_s)}{C_b}-\frac{E(T_b-T_s)}{RT_b^2}+\dots
=1-\frac{\mathcal M}{3}+\frac{s\,\mathcal H}{3}+\dots,
\label{outer}
\end{equation}
where
\begin{equation}
\mathcal M=\frac{n\,r_{\rm obs}R_p}{k_mC_b},\qquad
\mathcal H=\frac{|\Delta H|\,r_{\rm obs}R_pE}{hRT_b^2}.
\end{equation}
The overall factor $\eta_b$ is the product of \eqref{inner} and \eqref{outer}. To first order in the observed rate the four deviations add:
\begin{equation}
\eta_b=1-\frac{n\Phi}{15}+\frac{s\,\mathcal A}{15}-\frac{\mathcal M}{3}+\frac{s\,\mathcal H}{3}+\dots
\label{sum}
\end{equation}

\subsection*{The four criteria}

I set a tolerance $\delta=$ 0.05 and require each term in \eqref{sum} to be smaller than $\delta$ in magnitude. The interior terms carry $1/15$ and the film terms $1/3$, so the conditions are
\begin{align}
\frac{n\,r_{\rm obs}R_p^2}{D_eC_s}&<15\delta=0.75 &&\text{(Weisz--Prater)},\label{c1}\\
\frac{|\Delta H|\,r_{\rm obs}R_p^2E}{\lambda RT_s^2}&<15\delta=0.75 &&\text{(Anderson)},\label{c2}\\
\frac{n\,r_{\rm obs}R_p}{k_mC_b}&<3\delta=0.15 &&\text{(Mears, concentration)},\label{c3}\\
\frac{|\Delta H|\,r_{\rm obs}R_pE}{hRT_b^2}&<3\delta=0.15 &&\text{(Mears, temperature)}.\label{c4}
\end{align}
Each condition limits one deviation. In an endothermic reaction all four have the same sign, so the four conditions together limit the first-order sum to $4\delta=$ 0.20. If I want the sum itself below $\delta$, I must require
\begin{equation}
n\Phi+\mathcal A+5\mathcal M+5\mathcal H<15\delta .
\label{budget}
\end{equation}
For either sign of $\Delta H$ this is sufficient to first order, by the triangle inequality.

\subsection*{Check against a closed solution}

For $n=1$ and $\Delta H=0$, $c=1-u$ obeys \eqref{ueq} in the form $\nabla^2c=\phi^2c$, with $c(1)=1$. The solution regular at the centre, and its average, are
\begin{equation}
c=\frac{\sinh\phi x}{x\sinh\phi},\qquad
\eta=\frac{3(\phi\coth\phi-1)}{\phi^2},\qquad
\Phi=3(\phi\coth\phi-1).
\label{closed}
\end{equation}
I set $\Phi$ to the limit in \eqref{c1} and solve for $\phi$. This gives $\phi=$ 0.888 and $\eta=$ 0.951, against $1-\delta=$ 0.95 from the first-order formula.

\subsection*{A bound for endothermic reactions}

A small $\Phi=\eta\phi^2$ could in principle come from a small $\eta$ instead of a small $\phi$. I can exclude this for $\Delta H\ge0$, $n\ge1$, $\gamma\ge2$ and $|\beta|<1$. Under these conditions $f$ decreases with $u$. One integration of \eqref{ueq} gives
\begin{equation}
-\frac{du}{dx}=\frac{\phi^2x}{3}\,\langle f\rangle_x,\qquad
\langle f\rangle_x=\frac{3}{x^3}\int_0^x f\,y^2dy .
\end{equation}
Thus $u$ falls outwards and $f$ rises outwards. The average over an inner ball cannot then exceed the average over the whole sphere, so $\langle f\rangle_x\le\eta$. Integrating from $x$ to 1 gives
\begin{equation}
u(x)\le\frac{\Phi\,(1-x^2)}{6}.
\label{ubound}
\end{equation}
Next I need convexity. With $b=|\beta|$,
\begin{equation}
\frac{d^2}{du^2}\,e^{-\gamma bu/(1-bu)}
=\frac{\gamma b^2\,[\gamma-2(1-bu)]}{(1-bu)^4}\;e^{-\gamma bu/(1-bu)}\ge0 .
\end{equation}
The factor $(1-u)^n$ is also convex for $n\ge1$. A product of two nonnegative, decreasing, convex functions is convex, so $f$ lies above its tangent at zero: $f(u)\ge1-(n+\gamma b)u$. Averaging this with \eqref{ubound} gives
\begin{equation}
\eta\ge1-\frac{n\Phi+\mathcal A}{15}.
\end{equation}
The same tangent argument applies to the film. I put $\xi=(C_b-C_s)/C_b$, $\tau=(T_b-T_s)/T_b$ and $\gamma_b=E/(RT_b)$. Since $T_b\ge T_s$, I require $\gamma_b\ge2$, which also ensures $\gamma\ge2$. Then
\begin{equation}
\frac{r(C_s,T_s)}{r(C_b,T_b)}=(1-\xi)^n e^{-\gamma_b\tau/(1-\tau)}
\ge(1-n\xi)(1-\gamma_b\tau)\ge1-\frac{\mathcal M+\mathcal H}{3},
\end{equation}
provided $n\xi$ and $\gamma_b\tau$ are below 1. All factors are at most 1. If the two lower bounds are positive, multiplying them gives
\begin{equation}
1-\Delta\le\eta_b\le1,\qquad
\Delta=\frac{n\Phi+\mathcal A}{15}+\frac{\mathcal M+\mathcal H}{3}.
\label{bound}
\end{equation}
Under these premises, the first-order sum is a bound on the deviation.

\subsection*{Illustration: ethanol dehydration in zeolite crystals}

I consider $\mathrm{C_2H_5OH\to C_2H_4+H_2O}$ in a model zeolite crystal, taken as a sphere of diameter 1000 nm, so $R_p=$ 500 nm. The gas is ideal, at 500 K, with an ethanol partial pressure of 5000 Pa. This gives $C_b=p/(RT_b)=$ 1.20 mol/m$^3$. The exercise supplies an observed rate of 20 mol/(m$^3$\,s) per volume of crystal.

All other parameters are assumed for the model:
\begin{itemize}
\item order $n=$ 1, activation energy $E=$ 120000 J/mol and reaction enthalpy $\Delta H=$ 45000 J/mol;
\item $D_e=$ 10 $\mu$m$^2$/s and $\lambda=$ 0.2 W/(m\,K);
\item $k_m=$ 10 m/s and $h=$ 50000 W/(m$^2$\,K).
\end{itemize}

I take $C_s$ and $T_s$ from \eqref{jumps} and obtain
\begin{equation}
n\Phi=0.416,
\end{equation}
which is below the limit 0.75. In parts per million, the other groups are $\mathcal A=$ 0.0649, $\mathcal M=$ 0.831 and $\mathcal H=$ 0.520, so they also meet their limits. The concentration gradient inside the crystal gives the largest of the four deviations.

The sum is $\Delta=$ 2.77 percent, so the stricter condition \eqref{budget} holds as well. As a check on the leading term, the isothermal solution \eqref{closed} at this $\Phi$ gives $\eta=$ 0.9726, while $1-\Phi/15=$ 0.9723.

The model meets the premises of \eqref{bound}, with $\gamma_b=$ 28.9. The rate at the gas conditions therefore lies between 20 and 20.6 mol/(m$^3$\,s). I obtained this interval without a value for the rate constant.